\section{Arsenic and phosphorus potentials on the hydride scale}

\subsection{Premises and conventions}

Let X stand for P or As, and let M be a metal that forms a solid compound MX. The derivation rests on three premises.
\begin{enumerate}
\item The gas is an ideal mixture of $\mathrm{H_2}$, $\mathrm{XH_3}$, $\mathrm{X_2}$ and $\mathrm{X_4}$ at uniform temperature $T$ and total pressure $p_{\mathrm{tot}}$.
\item These four species are in chemical equilibrium with one another.
\item The condensed phases MX, M and X are pure and of fixed composition, their chemical potentials are independent of pressure, and M does not enter the gas.
\end{enumerate}
Chemical potentials are counted per molecule, or per formula unit in a condensed phase. The standard state of each gas is the pure ideal gas at $p^\circ=100$~kPa and temperature $T$, and all equilibrium constants are pure numbers referred to this state. A partial pressure $p_i$ is that of species $i$ in the equilibrated gas. The composition of the gas as supplied has its own symbol, introduced in Section~\ref{sec:feed}.

With $N_i$ molecules of species $i$ and $N=\sum_i N_i$, the first premise gives the Gibbs energy of the gas as
\begin{equation}
G=\sum_i N_i\mu_i,\qquad
\mu_i=\mu_i^\circ(T)+k_BT\ln\frac{p_i}{p^\circ},\qquad
p_i=\frac{N_i}{N}\,p_{\mathrm{tot}} .
\label{eq:ideal}
\end{equation}
At fixed $T$ and $p_{\mathrm{tot}}$ the derivative $\partial G/\partial N_i$ equals $\mu_i$, because the terms that come from differentiating the logarithms cancel: $\sum_j N_j\,\partial\ln(N_j/N)/\partial N_i=1-1=0$.

\subsection{The potential of the element}

Four species built from two elements admit two independent reactions, which we choose as
\begin{equation}
\mathrm{XH_3}\rightleftharpoons\tfrac12\,\mathrm{X_2}+\tfrac32\,\mathrm{H_2},
\qquad
2\,\mathrm{X_2}\rightleftharpoons\mathrm{X_4}.
\label{eq:reactions}
\end{equation}
If they advance by $d\xi_1$ and $d\xi_2$ at fixed $T$ and $p_{\mathrm{tot}}$, the Gibbs energy changes by
\begin{equation}
dG=\left(\tfrac12\mu_{\mathrm{X_2}}+\tfrac32\mu_{\mathrm{H_2}}-\mu_{\mathrm{XH_3}}\right)d\xi_1
+\left(\mu_{\mathrm{X_4}}-2\mu_{\mathrm{X_2}}\right)d\xi_2 .
\label{eq:dG}
\end{equation}
Equilibrium is the minimum of $G$. Since $\mu_i\to-\infty$ as $N_i\to0$, forming a little of a missing species lowers $G$, so all four species are present at the minimum and both brackets in Eq.~\eqref{eq:dG} vanish there. The second variation,
\begin{equation}
\delta^2G=k_BT\left[\sum_i\frac{(\delta N_i)^2}{N_i}-\frac1N\Bigl(\sum_i\delta N_i\Bigr)^2\right],
\label{eq:convex}
\end{equation}
is non-negative by the Cauchy--Schwarz inequality. It vanishes when all $\delta N_i$ are the same multiple of $N_i$, a change that conservation of atoms forbids, and is positive otherwise. The equilibrium state is therefore unique.

Adding one molecule of $\mathrm{XH_3}$ and withdrawing $\tfrac32$ molecules of $\mathrm{H_2}$ adds one atom of X at a fixed number of hydrogen atoms. The accompanying change of $G$ is the chemical potential $\mu_{\mathrm X}$ of the element. With the two equilibrium conditions it has three equal expressions,
\begin{equation}
\mu_{\mathrm X}=\mu_{\mathrm{XH_3}}-\tfrac32\mu_{\mathrm{H_2}}
=\tfrac12\mu_{\mathrm{X_2}}=\tfrac14\mu_{\mathrm{X_4}} .
\label{eq:muX}
\end{equation}
We measure this potential from one half of the standard potential of the dimer and define an activity $a$ on the same reference:
\begin{equation}
\Delta\mu_{\mathrm X}\equiv\mu_{\mathrm X}-\tfrac12\mu^\circ_{\mathrm{X_2}}\equiv k_BT\ln a .
\label{eq:activity}
\end{equation}
Inserting Eq.~\eqref{eq:ideal} into the last two members of Eq.~\eqref{eq:muX} gives
\begin{equation}
\frac{p_{\mathrm{X_2}}}{p^\circ}=a^2,\qquad
\frac{p_{\mathrm{X_4}}}{p^\circ}=K_4a^4,\qquad
K_4=\exp\!\left(-\frac{\mu^\circ_{\mathrm{X_4}}-2\mu^\circ_{\mathrm{X_2}}}{k_BT}\right).
\label{eq:vapour}
\end{equation}
At a given temperature, any one of $\Delta\mu_{\mathrm X}$, $a$, $p_{\mathrm{X_2}}$ and $p_{\mathrm{X_4}}$ thus determines the other three.

\subsection{The hydride scale}

The standard Gibbs energy and the equilibrium constant of the first reaction in Eq.~\eqref{eq:reactions} are
\begin{equation}
\Delta g^\circ=\tfrac12\mu^\circ_{\mathrm{X_2}}+\tfrac32\mu^\circ_{\mathrm{H_2}}-\mu^\circ_{\mathrm{XH_3}},
\qquad
K=\exp\!\left(-\frac{\Delta g^\circ}{k_BT}\right).
\label{eq:K}
\end{equation}
Written out with Eq.~\eqref{eq:ideal}, the vanishing of the first bracket in Eq.~\eqref{eq:dG} reads
\begin{equation}
\Delta g^\circ+k_BT\left[\tfrac12\ln\frac{p_{\mathrm{X_2}}}{p^\circ}
+\tfrac32\ln\frac{p_{\mathrm{H_2}}}{p^\circ}
-\ln\frac{p_{\mathrm{XH_3}}}{p^\circ}\right]=0 .
\label{eq:logform}
\end{equation}
Dividing by $k_BT$ and exponentiating yields the law of mass action,
\begin{equation}
K=\frac{p_{\mathrm{X_2}}^{1/2}\,p_{\mathrm{H_2}}^{3/2}}{p_{\mathrm{XH_3}}\,p^\circ},
\label{eq:massaction}
\end{equation}
in which one power of $p^\circ$ remains because the reaction turns one molecule into two. Define the hydride/hydrogen ratio and the reduced hydrogen pressure,
\begin{equation}
r=\frac{p_{\mathrm{XH_3}}}{p_{\mathrm{H_2}}},\qquad h=\frac{p_{\mathrm{H_2}}}{p^\circ}.
\label{eq:rh}
\end{equation}
Squaring Eq.~\eqref{eq:massaction} and solving for the dimer pressure gives the central result,
\begin{equation}
\boxed{\;p_{\mathrm{X_2}}=(Kp^\circ)^2\,\frac{p_{\mathrm{XH_3}}^2}{p_{\mathrm{H_2}}^3}
=(Kp^\circ)^2\,\frac{r^2}{p_{\mathrm{H_2}}}\;}
\label{eq:main}
\end{equation}
At equal temperature and equal hydride/hydrogen ratio in the equilibrated gas, the $\mathrm{X_2}$ pressure varies inversely with the hydrogen pressure. The result follows from the first two premises, and it holds whatever share of the element is bound in $\mathrm{X_4}$, since the second reaction does not enter Eq.~\eqref{eq:logform}.

By Eqs.~\eqref{eq:activity} and \eqref{eq:vapour}, the activity and the potential are
\begin{equation}
a=\frac{Kr}{h^{1/2}},\qquad
\Delta\mu_{\mathrm X}=-\Delta g^\circ+k_BT\ln r-\tfrac12k_BT\ln h ,
\label{eq:scale}
\end{equation}
and the tetramer pressure varies as the inverse square of the hydrogen pressure:
\begin{equation}
p_{\mathrm{X_4}}=K_4K^4\,(p^\circ)^3\,\frac{r^4}{p_{\mathrm{H_2}}^2}.
\label{eq:tetramer}
\end{equation}
Equation~\eqref{eq:scale} is the hydride scale of the potential. Two gases at the same temperature have the same $\mu_{\mathrm X}$ if they have the same $r/h^{1/2}$. A ratio $r$ stated at hydrogen pressure $p_{\mathrm{H_2}}$ is therefore equivalent, at another hydrogen pressure $p'_{\mathrm{H_2}}$, to
\begin{equation}
r'=r\left(\frac{p'_{\mathrm{H_2}}}{p_{\mathrm{H_2}}}\right)^{1/2}.
\label{eq:transfer}
\end{equation}

The exponent is set by the number of hydrogen atoms in the hydride. Multiplying both $p_{\mathrm{XH_3}}$ and $p_{\mathrm{H_2}}$ by a factor $\lambda$ leaves $r$ unchanged and raises each of the two chemical potentials by $k_BT\ln\lambda$. They enter Eq.~\eqref{eq:muX} with weights $1$ and $-\tfrac32$, so $\mu_{\mathrm X}$ changes by $-\tfrac12k_BT\ln\lambda$. For a hydride $\mathrm{XH}_n$ the weights are $1$ and $-n/2$, and the same steps give
\begin{equation}
p_{\mathrm{X_2}}\propto r^2\,p_{\mathrm{H_2}}^{\,2-n}.
\label{eq:general}
\end{equation}
The ratio by itself fixes the potential for $n=2$. For $n=3$ the hydrogen pressure has to be stated with it.

Equation~\eqref{eq:logform} is the equilibrium condition of a single reaction, so it remains true when the ideal mixture contains further species. In a gas holding both hydrides, Eq.~\eqref{eq:scale} then applies to each element with its own constant, $K_{\mathrm{As}}$ or $K_{\mathrm P}$, and a common $h$. Subtraction gives
\begin{equation}
\Delta\mu_{\mathrm{As}}-\Delta\mu_{\mathrm P}
=k_BT\ln\frac{K_{\mathrm{As}}\,p_{\mathrm{AsH_3}}}{K_{\mathrm P}\,p_{\mathrm{PH_3}}}.
\label{eq:difference}
\end{equation}
A change of hydrogen pressure at fixed hydride/hydrogen ratios shifts the two potentials equally and leaves their difference unchanged.

\subsection{Stability of the compound}

Let $\mu^c_{\mathrm{MX}}$, $\mu^c_{\mathrm M}$ and $\mu^c_{\mathrm X}$ be the chemical potentials of the pure condensed phases, which by the third premise are functions of $T$. The reactions $\mathrm{MX}\rightleftharpoons\mathrm M+\tfrac12\mathrm{X_2}$ and $\mathrm{X(condensed)}\rightleftharpoons\tfrac12\mathrm{X_2}$ have constants $K_s$ and $K_c$ given by
\begin{equation}
k_BT\ln K_s=\mu^c_{\mathrm{MX}}-\mu^c_{\mathrm M}-\tfrac12\mu^\circ_{\mathrm{X_2}},\qquad
k_BT\ln K_c=\mu^c_{\mathrm X}-\tfrac12\mu^\circ_{\mathrm{X_2}} .
\label{eq:KsKc}
\end{equation}
Decomposing one formula unit of MX into condensed metal, with the X atom passing into the gas, changes the total Gibbs energy by
\begin{equation}
\Delta g_{\mathrm{dec}}=\mu^c_{\mathrm M}+\mu_{\mathrm X}-\mu^c_{\mathrm{MX}}=k_BT\ln\frac{a}{K_s}.
\label{eq:dec}
\end{equation}
By Eq.~\eqref{eq:muX} this change is the same whether the atom leaves as hydride, dimer or tetramer. Condensing one atom of X from the gas changes the total Gibbs energy by
\begin{equation}
\Delta g_{\mathrm{con}}=\mu^c_{\mathrm X}-\mu_{\mathrm X}=k_BT\ln\frac{K_c}{a}.
\label{eq:con}
\end{equation}
The compound is stable as the single condensed phase when both changes are positive, that is, for $K_s<a<K_c$. The width of this window in $\mu_{\mathrm X}$ is
\begin{equation}
k_BT\ln\frac{K_c}{K_s}=\mu^c_{\mathrm M}+\mu^c_{\mathrm X}-\mu^c_{\mathrm{MX}},
\label{eq:width}
\end{equation}
which is minus the Gibbs energy of formation of MX from the condensed elements. Substituting Eq.~\eqref{eq:scale} puts the window on the hydride scale:
\begin{equation}
\frac{K_s}{K}\,h^{1/2}<r<\frac{K_c}{K}\,h^{1/2}.
\label{eq:window}
\end{equation}
In the plane of $\ln r$ against $\ln h$ the two boundaries are parallel straight lines of slope $\tfrac12$. Raising the hydrogen pressure at fixed $r$ moves the gas towards the metal-rich boundary, which it reaches at
\begin{equation}
p^{*}_{\mathrm{H_2}}=p^\circ\left(\frac{Kr}{K_s}\right)^2 .
\label{eq:pcrit}
\end{equation}
In a gas maintained at the same ratio and a higher hydrogen pressure, decomposition of the compound lowers the Gibbs energy.

\subsection{Equilibrium ratio and feed ratio}
\label{sec:feed}

Suppose that the gas is prepared from $r_0$ molecules of $\mathrm{XH_3}$ per molecule of $\mathrm{H_2}$ and then equilibrates over MX with no free metal present. Inside the window of Eq.~\eqref{eq:window} the solid neither gives up X, which would create metal, nor takes up X, which would require metal. The gas therefore keeps the atomic ratio X/H of the feed:
\begin{equation}
\frac{p_{\mathrm{XH_3}}+2p_{\mathrm{X_2}}+4p_{\mathrm{X_4}}}{2p_{\mathrm{H_2}}+3p_{\mathrm{XH_3}}}
=\frac{r_0}{2+3r_0}.
\label{eq:atoms}
\end{equation}
On cross-multiplying, the terms $3r_0p_{\mathrm{XH_3}}$ cancel, and division by 2 leaves
\begin{equation}
r_0\,p_{\mathrm{H_2}}=p_{\mathrm{XH_3}}+(2+3r_0)\left(p_{\mathrm{X_2}}+2p_{\mathrm{X_4}}\right).
\label{eq:balance}
\end{equation}
We divide by $r_0p_{\mathrm{H_2}}$ and express the pressures through $a$ and $h$, using Eq.~\eqref{eq:vapour} and $r=ah^{1/2}/K$. The balance becomes a sum of three positive weights,
\begin{equation}
f_1+f_2+f_4=1,
\label{eq:sum}
\end{equation}
belonging to the hydride, the dimer and the tetramer:
\begin{equation}
f_1=\frac{ah^{1/2}}{Kr_0}=\frac{r}{r_0},\qquad
f_2=\frac{(2+3r_0)\,a^2}{r_0h},\qquad
f_4=\frac{2(2+3r_0)K_4\,a^4}{r_0h}.
\label{eq:weights}
\end{equation}
At fixed $h$ and $r_0$ the sum increases monotonically from zero to infinity with $a$, so Eq.~\eqref{eq:sum} has one positive root. The total pressure that produces the chosen hydrogen pressure is then
\begin{equation}
p_{\mathrm{tot}}=p^\circ\left[h(1+r)+a^2+K_4a^4\right].
\label{eq:ptot}
\end{equation}
Because $f_1<1$, the equilibrium ratio is smaller than the feed ratio. Putting $r_0$ in place of $r$ in Eqs.~\eqref{eq:main} and \eqref{eq:scale} would overstate the dimer pressure by the factor $1/f_1^2$ and the potential by $-k_BT\ln f_1$.

To find the pressure dependence at fixed feed, let $s=(\partial\ln a/\partial\ln h)_{T,r_0}$. From Eq.~\eqref{eq:weights}, the logarithmic derivatives of $f_1$, $f_2$ and $f_4$ with respect to $h$ are $s+\tfrac12$, $2s-1$ and $4s-1$. Differentiating Eq.~\eqref{eq:sum} therefore gives
\begin{equation}
f_1\left(s+\tfrac12\right)+f_2(2s-1)+f_4(4s-1)=0 .
\label{eq:differentiated}
\end{equation}
Solving for $2s$ and using $f_2+f_4=1-f_1$, we obtain
\begin{equation}
\left(\frac{\partial\ln p_{\mathrm{X_2}}}{\partial\ln p_{\mathrm{H_2}}}\right)_{T,r_0}
=2s=\frac{2-3f_1}{f_1+2f_2+4f_4}.
\label{eq:slope}
\end{equation}
As $f_1\to1$ the hydride remains undissociated, $r$ tends to $r_0$, and the exponent tends to the value $-1$ of Eq.~\eqref{eq:main}. The exponent tends to $+1$ as $f_2\to1$ and to $+\tfrac12$ as $f_4\to1$. It changes sign at $f_1=\tfrac23$. For $r<\tfrac23r_0$, raising the hydrogen pressure at fixed feed increases $r^2$ faster than $p_{\mathrm{H_2}}$, and the dimer pressure of Eq.~\eqref{eq:main} rises.

\subsection{Numerical illustration: phosphine in hydrogen over InP}

Take $\mathrm X=\mathrm P$ and $\mathrm M=\mathrm{In}$ at $T=850$~K, where $k_BT=73.2$~meV. We represent the system by a model with the assumed round constants $K=10$, $K_4=1 \times 10^{6}$, $K_s=1 \times 10^{-4}$ and $K_c=0.05$. The results below are those of this model. Its stability window extends from $\Delta\mu_{\mathrm P}=-0.675$~eV, where indium appears, to $\Delta\mu_{\mathrm P}=-0.219$~eV, where phosphorus condenses.

Table~\ref{tab:model} compares two ways of changing the hydrogen pressure. In the upper block the equilibrium ratio is maintained at $r=5 \times 10^{-6}$, and the entries follow from Eqs.~\eqref{eq:main}--\eqref{eq:tetramer}. In the lower block the feed ratio is $r_0=0.01$, and the entries follow from the root of Eq.~\eqref{eq:sum}.

\begin{table}[ht]
\centering
\caption{Phosphorus pressures and potential in the model at $850$~K. The compound is stable against decomposition for $a/K_s>1$.}
\label{tab:model}
\begin{tabular}{cccccc}
\hline
$p_{\mathrm{H_2}}$ (kPa) & $r$ & $p_{\mathrm{P_2}}$ (Pa) & $p_{\mathrm{P_4}}$ (Pa) & $\Delta\mu_{\mathrm P}$ (eV) & $a/K_s$\\
\hline
\multicolumn{6}{l}{Fixed equilibrium ratio}\\
$1$ & $5 \times 10^{-6}$ & $0.0250$ & $0.00625$ & $-0.557$ & $5$\\
$10$ & $5 \times 10^{-6}$ & $0.00250$ & $6.25 \times 10^{-5}$ & $-0.641$ & $1.58$\\
$100$ & $5 \times 10^{-6}$ & $2.50 \times 10^{-4}$ & $6.25 \times 10^{-7}$ & $-0.725$ & $0.500$\\
\hline
\multicolumn{6}{l}{Fixed feed ratio}\\
$1$ & $2.17 \times 10^{-5}$ & $0.471$ & $2.22$ & $-0.449$ & $21.7$\\
$10$ & $1.24 \times 10^{-4}$ & $1.53$ & $23.6$ & $-0.406$ & $39.2$\\
$100$ & $6.90 \times 10^{-4}$ & $4.76$ & $227$ & $-0.364$ & $69.0$\\
\hline
\end{tabular}
\end{table}

At fixed equilibrium ratio, each tenfold increase of the hydrogen pressure divides $p_{\mathrm{P_2}}$ by ten and lowers the potential by $\tfrac12k_BT\ln10=84.3$~meV. The gas reaches the indium boundary at $p^*_{\mathrm{H_2}}=25$~kPa. The same ratio that preserves the compound at $1$ and $10$~kPa thus lets it decompose at $100$~kPa, where Eq.~\eqref{eq:window} requires $r>1.0 \times 10^{-5}$.

At fixed feed ratio all three states lie inside the window, as Eq.~\eqref{eq:atoms} presupposes. At $p_{\mathrm{H_2}}=10$~kPa the total pressure is $10.03$~kPa and the weights are $f_1=0.0124$, $f_2=0.0312$ and $f_4=0.956$. The tetramer weight is the largest, and Eq.~\eqref{eq:slope} gives the positive exponent $0.503$. Using $r_0$ in place of $r$ at this pressure would overstate the potential by $0.322$~eV and put the gas beyond the condensation boundary. Over the whole lower block the hydrogen pressure grows by a factor of $100$ and $r^2$ by a factor of $1010$, so that by Eq.~\eqref{eq:main} the $\mathrm{P_2}$ pressure rises by their quotient, a factor of $10.1$.